# Kirk-Effect Onset in a Fully Depleted Collector: Two Derivations: a program that tests the result

```python
# Kirk-effect onset in a uniform npn collector with saturated electron velocity.
# Result under test: J_K = v*(q*N + 2*eps*V/W**2), where
#   N = donor density, W = collector width, eps = permittivity,
#   v = saturated velocity, V = collector-base bias + built-in potential.
# F = d(phi)/dx is the field magnitude; base edge x=0, subcollector edge x=W.
# SI units inside; engineering units in the printout.
import numpy as np
from scipy.constants import e as q, epsilon_0, k as k_B, hbar, m_e
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical values for a GaN homojunction transistor
eps_r = 9.0
eps = eps_r * epsilon_0
N = 2e22
W = 500e-9
v = 1.5e5
V_cb = 10.0
V_bi = 3.2
V = V_cb + V_bi
T = 300.0
p_base = 5e23


def onset_formula(doping, width, voltage):
    return v * (q * doping + 2 * eps * voltage / width**2)


def edge_fields(J, doping, width, voltage, cells=200):
    """Finite-difference Poisson solution without holes; F at both edges."""
    h = width / cells
    curvature = (J / v - q * doping) / eps
    bands = np.ones((3, cells - 1))
    bands[1] = -2.0
    rhs = np.full(cells - 1, curvature * h**2)
    rhs[-1] -= voltage
    inner = solve_banded((1, 1), bands, rhs)
    phi = np.concatenate(([0.0], inner, [voltage]))
    left = (-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * h)
    right = (3 * phi[-1] - 4 * phi[-2] + phi[-3]) / (2 * h)
    return left, right


def onset_numeric(doping, width, voltage):
    return brentq(lambda J: edge_fields(J, doping, width, voltage)[0],
                  0.0, 1e12, rtol=1e-12)


# Test 1: onset from the boundary-value problem, several collectors
for doping, width, voltage in [(N, W, V), (4 * N, W, V), (0.0, W, V),
                               (N, 2 * W, V), (N, W, 3 * V)]:
    a = onset_numeric(doping, width, voltage)
    b = onset_formula(doping, width, voltage)
    assert abs(a / b - 1) < 1e-7

J_K = onset_formula(N, W, V)
J_0 = q * v * N
V_d = q * N * W**2 / (2 * eps)
slope = 2 * eps * v / W**2
slope_numeric = onset_numeric(N, W, V + 1) - onset_numeric(N, W, V)
assert abs(slope_numeric / slope - 1) < 1e-6
assert abs(J_0 * (1 + V / V_d) / onset_numeric(N, W, V) - 1) < 1e-7

# Test 2: field profiles at zero current, at the flat field and at onset
# (heavily doped base: no voltage is dropped in its depleted edge)
fields_zero = edge_fields(0.0, N, W, V)
fields_flat = edge_fields(J_0, N, W, V)
fields_half = edge_fields(0.5 * J_K, N, W, V)
fields_onset = edge_fields(J_K, N, W, V)
for J, pair in [(0.0, fields_zero), (0.5 * J_K, fields_half)]:
    tilt = (J / v - q * N) * W / (2 * eps)
    assert np.allclose(pair, (V / W - tilt, V / W + tilt), rtol=1e-7)
assert np.allclose(fields_flat, V / W, rtol=1e-7)
assert abs(fields_onset[1] / (2 * V / W) - 1) < 1e-7

# Test 3: a collector not depleted at zero current is depleted at onset
N_high = 4 * N
V_d_high = q * N_high * W**2 / (2 * eps)
J_K_high = onset_formula(N_high, W, V)
assert V < V_d_high and edge_fields(0.0, N_high, W, V)[1] < 0
assert edge_fields(J_K_high, N_high, W, V)[1] > 0
assert V > V_d and fields_zero[1] > 0


def net_hole_sheet(J, v_thermal):
    """Poisson solution with base and thermal holes: integral of p - N_A.

    Electrons in the base are left out; all acceptors are taken as ionised.
    """
    h = 0.5e-9
    n_base = 200
    n_col = int(round(W / h))
    size = n_base + n_col - 1
    index = np.arange(1, size + 1)
    in_base = np.where(index < n_base, 1.0,
                       np.where(index == n_base, 0.5, 0.0))
    fixed = -p_base * in_base + (N - J / (q * v)) * (1 - in_base)
    s = q * h**2 / eps
    phi = np.zeros(size)  # lower solution: Newton then rises monotonically
    bands = -np.ones((3, size))
    for _ in range(3000):
        holes = p_base * np.exp(-phi / v_thermal)
        full = np.concatenate(([0.0], phi, [V]))
        residual = 2 * phi - full[:-2] - full[2:] - s * (holes + fixed)
        bands[1] = 2 + s * holes / v_thermal
        step = solve_banded((1, 1), bands, -residual)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    holes = p_base * np.exp(-phi / v_thermal)
    return h * np.sum(holes - p_base * in_base)


# Test 4: holes start to flood the collector at J_K, and how far they go
vt = k_B * T / q
J_push = 1.5 * J_K
x_push = W * (1 - np.sqrt((J_K - J_0) / (J_push - J_0)))
hole_onset, hole_width = [], []
for thermal in (vt, vt / 10):
    hole_onset.append(brentq(lambda J: net_hole_sheet(J, thermal),
                             0.8 * J_K, 1.2 * J_K, rtol=1e-7))
    hole_width.append(net_hole_sheet(J_push, thermal)
                      / (J_push / (q * v) - N))
onset_error = [abs(J / J_K - 1) for J in hole_onset]
width_error = [abs(x - x_push) for x in hole_width]
assert onset_error[0] < 0.02 and onset_error[1] < 0.5 * onset_error[0]
assert width_error[0] < 3e-9 and width_error[1] < 0.5 * width_error[0]

# Neglected effect: velocity that depends on field (rough GaN-like curve)
mobility = 0.09
F_c = 2.2e7


def velocity_curve(F):
    r = F / F_c
    return (mobility * F + v * r**7) / (1 + 6 * r**0.8 + r**7)


F_grid = np.linspace(0.0, 4e8, 40001)


def onset_with_velocity(velocity):
    """Drift-only current with F(0)=0 and the given voltage across W."""
    def voltage_error(J):
        dx_dF = eps * velocity / (J - q * N * velocity)
        x = cumulative_trapezoid(dx_dF, F_grid, initial=0)
        phi = cumulative_trapezoid(F_grid * dx_dF, F_grid, initial=0)
        assert x[-1] > W
        return np.interp(W, x, phi) - V
    return brentq(voltage_error, 1.02 * q * N * velocity.max(), 3 * J_K)


constant_case = onset_with_velocity(np.full_like(F_grid, v))
assert abs(constant_case / J_K - 1) < 1e-4
curve = velocity_curve(F_grid)
J_curve = onset_with_velocity(curve)
F_peak_velocity = F_grid[np.argmax(curve)]

# Other neglected effects
N_sub = 5e24
F_max = 2 * V / W
sub_drop = eps * F_max**2 / (2 * q * N_sub)
F_break = 3e8
gap = 3.4 * q
mass = 0.2 * m_e
tunnel_exponent = 4 * np.sqrt(2 * mass) * gap**1.5 / (3 * q * hbar * F_max)
radius = 1e-6
conductivity = 200.0
power = J_K * V
heating = power * np.pi * radius / (4 * conductivity)
velocity_loss_per_K = 1e-3

kA = 1e-7   # A/m2 to kA/cm2
MV = 1e-8   # V/m to MV/cm
print(f"Relative permittivity (rough)            {eps_r:.1f}")
print(f"Collector donor density N                {N*1e-6:.2e} cm^-3")
print(f"Collector width W                        {W*1e9:.0f} nm")
print(f"Saturated velocity v (rough)             {v*100:.2e} cm/s")
print(f"Collector-base bias V_CB                 {V_cb:.1f} V")
print(f"Built-in potential V_bi (rough)          {V_bi:.1f} V")
print(f"Total potential V                        {V:.1f} V")
print(f"Zero-current depletion voltage V_d       {V_d:.2f} V")
print(f"Doping term J_0 = q v N                  {J_0*kA:.1f} kA/cm2")
print(f"Voltage term 2 eps v V/W^2               {slope*V*kA:.1f} kA/cm2")
print(f"Onset J_K, formula                       {J_K*kA:.1f} kA/cm2")
print(f"Onset J_K, converted                     {J_K*1e-9:.3f} mA/um2")
print(f"Onset, finite-difference Poisson         "
      f"{onset_numeric(N, W, V)*kA:.1f} kA/cm2")
print(f"Slope dJ_K/dV                            {slope*kA:.2f} kA/cm2 per V")
print(f"Electron density at onset                {J_K/(q*v)*1e-6:.2e} cm^-3")
print(f"J=0: field at base edge                  {fields_zero[0]*MV:.3f} MV/cm")
print(f"J=0: field at subcollector edge          {fields_zero[1]*MV:.3f} MV/cm")
print(f"J=J_0: uniform field                     {fields_flat[0]*MV:.3f} MV/cm")
print(f"J=J_K: field at subcollector edge        {fields_onset[1]*MV:.3f} MV/cm")
print(f"Higher-doped case: N                     {N_high*1e-6:.2e} cm^-3")
print(f"Higher-doped case: V_d                   {V_d_high:.2f} V")
print(f"Higher-doped case: J_K                   {J_K_high*kA:.1f} kA/cm2")
print(f"Base hole density in hole model          {p_base*1e-6:.1e} cm^-3")
print(f"Temperature in hole model                {T:.0f} K")
print(f"Onset with thermal holes                 {hole_onset[0]*kA:.1f} kA/cm2")
print(f"  its deviation from J_K                 {100*onset_error[0]:.2f} %")
print(f"  deviation at kT/10                     {100*onset_error[1]:.3f} %")
print(f"Current for push-out, 1.5 J_K            {J_push*kA:.1f} kA/cm2")
print(f"Push-out width, formula                  {x_push*1e9:.1f} nm")
print(f"Push-out width, thermal holes            {hole_width[0]*1e9:.1f} nm")
print(f"Push-out width, holes at kT/10           {hole_width[1]*1e9:.1f} nm")
print(f"Low-field mobility (rough)               {mobility*1e4:.0f} cm2/Vs")
print(f"Peak velocity of rough curve             {curve.max()*100:.2e} cm/s")
print(f"Field at peak velocity                   {F_peak_velocity*MV:.3f} MV/cm")
print(f"Part of W below that field at J_K        "
      f"{100*F_peak_velocity/F_max:.0f} %")
print(f"Onset with velocity-field curve          {J_curve*kA:.1f} kA/cm2")
print(f"  change from J_K                        {100*(J_curve/J_K-1):+.1f} %")
print(f"Subcollector donor density               {N_sub*1e-6:.1e} cm^-3")
print(f"Subcollector drop at onset, sharp edge   {sub_drop:.3f} V")
print(f"Breakdown field (rough)                  {F_break*MV:.1f} MV/cm")
print(f"Peak field / breakdown field             {F_max/F_break:.3f}")
print(f"Tunnelling exponent, one-band barrier    {tunnel_exponent:.0f}")
print(f"Heat per area J_K V                      {power*1e-10:.2f} MW/cm2")
print(f"Heated disc radius                       {radius*1e6:.1f} um")
print(f"Thermal conductivity (rough)             {conductivity:.0f} W/(m K)")
print(f"Steady rise, isothermal disc             {heating:.0f} K")
print(f"Assumed velocity loss (rough)            "
      f"{100*velocity_loss_per_K:.1f} % per K")
print(f"First-order fall of J_K by heating       "
      f"{100*velocity_loss_per_K*heating:.0f} %")
print("PASS")
```

It prints:

```
Relative permittivity (rough)            9.0
Collector donor density N                2.00e+16 cm^-3
Collector width W                        500 nm
Saturated velocity v (rough)             1.50e+07 cm/s
Collector-base bias V_CB                 10.0 V
Built-in potential V_bi (rough)          3.2 V
Total potential V                        13.2 V
Zero-current depletion voltage V_d       5.03 V
Doping term J_0 = q v N                  48.1 kA/cm2
Voltage term 2 eps v V/W^2               126.2 kA/cm2
Onset J_K, formula                       174.3 kA/cm2
Onset J_K, converted                     1.743 mA/um2
Onset, finite-difference Poisson         174.3 kA/cm2
Slope dJ_K/dV                            9.56 kA/cm2 per V
Electron density at onset                7.25e+16 cm^-3
J=0: field at base edge                  0.365 MV/cm
J=0: field at subcollector edge          0.163 MV/cm
J=J_0: uniform field                     0.264 MV/cm
J=J_K: field at subcollector edge        0.528 MV/cm
Higher-doped case: N                     8.00e+16 cm^-3
Higher-doped case: V_d                   20.11 V
Higher-doped case: J_K                   318.5 kA/cm2
Base hole density in hole model          5.0e+17 cm^-3
Temperature in hole model                300 K
Onset with thermal holes                 173.7 kA/cm2
  its deviation from J_K                 0.32 %
  deviation at kT/10                     0.032 %
Current for push-out, 1.5 J_K            261.4 kA/cm2
Push-out width, formula                  115.4 nm
Push-out width, thermal holes            116.5 nm
Push-out width, holes at kT/10           115.5 nm
Low-field mobility (rough)               900 cm2/Vs
Peak velocity of rough curve             2.66e+07 cm/s
Field at peak velocity                   0.214 MV/cm
Part of W below that field at J_K        41 %
Onset with velocity-field curve          241.0 kA/cm2
  change from J_K                        +38.3 %
Subcollector donor density               5.0e+18 cm^-3
Subcollector drop at onset, sharp edge   0.139 V
Breakdown field (rough)                  3.0 MV/cm
Peak field / breakdown field             0.176
Tunnelling exponent, one-band barrier    363
Heat per area J_K V                      2.30 MW/cm2
Heated disc radius                       1.0 um
Thermal conductivity (rough)             200 W/(m K)
Steady rise, isothermal disc             90 K
Assumed velocity loss (rough)            0.1 % per K
First-order fall of J_K by heating       9 %
PASS
```
